# Does stability at both faces protect a compound oxide from decomposition?

**The argument under review**

The author considers a dense layer of a compound oxide between two gases of different oxygen pressure. The compound is stable in either gas and at every pressure between them. The author concludes that the layer must survive: each slice sees an oxygen pressure at which the compound is stable, so no slice has a reason to decompose.

The premise about oxygen pressure can be granted. Does the conclusion follow when the cations can move?

**What the stability statement leaves open**

Write the compound as $(\mathrm{AO}_a)_m(\mathrm{BO}_b)$, with cation charges $z_A=2a$ and $z_B=2b$ in units of the elementary charge. Below, AO and BO stand for the component oxides $\mathrm{AO}_a$ and $\mathrm{BO}_b$. Their reaction to the compound,

$$m\,\mathrm{AO}+\mathrm{BO}\rightarrow \text{compound},\qquad \Delta G<0,$$

involves no oxygen gas if the cations keep their charges. Its free energy $\Delta G$ per formula unit therefore does not depend on oxygen pressure at fixed temperature and total pressure.

A state of the compound is, however, not fixed by the oxygen potential $\mu_O=\tfrac12\mu(\mathrm O_2)$ alone. A second variable is needed, for instance the potential $\mu_{AO}$ of AO dissolved in the compound. For a nearly stoichiometric compound,

$$m\mu_{AO}+\mu_{BO}=m g_{AO}+g_{BO}+\Delta G, \tag{1}$$

where $g_{AO}$ and $g_{BO}$ belong to the pure oxides. Pure AO separates if $\mu_{AO}$ exceeds $g_{AO}$. Pure BO separates if $\mu_{BO}$ exceeds $g_{BO}$, which by (1) means $\mu_{AO}<g_{AO}+\Delta G/m$. The compound is thus confined to

$$-W\le \mu_{AO}-g_{AO}\le 0,\qquad W=\frac{|\Delta G|}{m}. \tag{2}$$

I assume that AO and BO are the phases that limit the compound at all the oxygen pressures concerned. A metal, a higher oxide of A or B, or another compound of the two oxides could narrow the range (2).

The author has checked $\mu_O$ in each slice but not $\mu_{AO}$. The gases fix the first at the faces; the second depends on cation transport.

**The stationary layer**

I assume local equilibrium inside the layer, fast oxygen exchange at its faces, immobile oxygen ions and independent cation fluxes. Electrons or holes carry nearly all the charge, so their electrochemical potential is uniform. The force on a cation is then the negative gradient of the potential of its neutral atom, $\mu_A=\mu_{AO}-a\mu_O$ or $\mu_B=\mu_{BO}-b\mu_O$.

Let $x$ run from the low to the high oxygen pressure, and measure fluxes relative to the oxygen lattice. Equation (1) gives $\nabla\mu_{BO}=-m\nabla\mu_{AO}$, so

$$j_A=-L_A(\nabla\mu_{AO}-a\nabla\mu_O),\qquad
j_B=L_B(m\nabla\mu_{AO}+b\nabla\mu_O). \tag{3}$$

With formula volume $V$ and cation diffusivities $D_A,D_B$, the coefficients are $L_A=mD_A/(VkT)$ and $L_B=D_B/(VkT)$.

Cations moving to the high-pressure face build new lattice there with oxygen from the gas; lattice disappears at the other face. Both faces therefore drift relative to the oxygen lattice. In a stationary layer the cations drift with the faces, in the ratio in which the compound contains them: $j_A=mj_B$. Inserting (3),

$$-L_A\nabla\mu_{AO}+aL_A\nabla\mu_O
=m^2L_B\nabla\mu_{AO}+mbL_B\nabla\mu_O.$$

Collecting the two gradients and inserting $L_A$ and $L_B$ gives

$$\nabla\mu_{AO}=\gamma\nabla\mu_O,\qquad
\gamma=\frac{aL_A-mbL_B}{L_A+m^2L_B}
=\frac{aD_A-bD_B}{D_A+mD_B}. \tag{4}$$

An oxygen gradient thus creates a gradient of the component-oxide potential unless $aD_A=bD_B$. Since $z_A=2a$ and $z_B=2b$, this exception is equality of the electrical mobilities, which are proportional to $zD$. Equal diffusivities do not suffice when the charges differ: the more highly charged cation is pulled harder. For charges 2 and 4, $m=2$ and $D_A=D_B$, equation (4) gives $\gamma=-1/3$. A time-dependent calculation of a slab closed to cations, started with uniform composition, settles at $-0.3333$. With $D_B=D_A/2$ it settles at zero.

**When the layer cannot survive**

For a constant diffusivity ratio, integration of (4) gives $\Delta\mu_{AO}=\gamma\Delta\mu_O$, where $\Delta$ means high-pressure face minus low-pressure face. By (2), a stationary single-phase layer is impossible if

$$|\gamma|\Delta\mu_O>W. \tag{5}$$

Since $\Delta\mu_O=\tfrac12kT\ln(p_{\rm high}/p_{\rm low})$, the condition is

$$\frac{p_{\rm high}}{p_{\rm low}}>
\exp\left(\frac{2W}{|\gamma|kT}\right). \tag{6}$$

Unequal electrical mobilities are therefore necessary in this model, but not sufficient. Below the threshold the compound survives with unequal compositions at its faces. The initial composition matters too. With constant transport coefficients and a composition that varies linearly with $\mu_{AO}$, the final profile extends $|\gamma|\Delta\mu_O/2$ to either side of the initial uniform value. If that value lies closer than this to an edge of the range (2), a trace of one oxide may separate before the profile fits inside.

The place of decomposition also needs care. For $D_B>0$, equations (3) and (4) give $j_A=L_A(a-\gamma)\nabla\mu_O$, with

$$a-\gamma=\frac{(ma+b)D_B}{D_A+mD_B}>0.$$

The stationary flux has one sign throughout, so $\mu_O$ is monotonic. With constant $\gamma$, $\mu_{AO}$ is monotonic too, and its extreme values lie at the faces. For $\gamma>0$, AO separates at the high-pressure face and BO at the low-pressure face; for $\gamma<0$ the places are exchanged. If the diffusivity ratio varies, $\Delta\mu_{AO}=\int\gamma\,d\mu_O$. Should $\gamma$ change sign inside the layer, $\mu_{AO}$ has an interior extremum, and the limit may first be reached there.

**What follows after the limit is passed**

Take constant $\gamma>0$ and constant diffusivities. Once both component oxides are present, they hold the compound's faces at the two ends of (2), so $\Delta\mu_{AO}=W$. For uniform fluxes through thickness $\ell$, equation (3) becomes

$$j_A=\frac{L_A}{\ell}(a\Delta\mu_O-W),\qquad
j_B=\frac{L_B}{\ell}(mW+b\Delta\mu_O).$$

At the high-pressure side, arriving B binds $mj_B$ of the arriving A into new compound. The remainder forms AO at the rate

$$R=j_A-mj_B=\frac{L_A+m^2L_B}{\ell}
(\gamma\Delta\mu_O-W). \tag{7}$$

At the other side $j_A/m$ formula units are consumed, while $j_B$ units form at the first. The net loss is $R/m$, so

$$\frac{d\ell}{dt}=-\frac{VR}{m}=-\frac{k_d}{\ell},\qquad
k_d=\frac{D_A+mD_B}{kT}(\gamma\Delta\mu_O-W). \tag{8}$$

Multiplication by $2\ell$ and integration give $\ell^2=\ell_0^2-2k_dt$, hence a lifetime $\ell_0^2/(2k_d)$.

The time-dependent slab tests (7) without being told where the oxides should collect. For charges 2 and 4, $m=2$, $D_B/D_A=0.1$, $\Delta\mu_O=4kT$ and $W=kT$, AO collects at the high-pressure face at a rate of 4.000 in units of $D_A/(V\ell)$. Equation (7) gives the same value. At $\Delta\mu_O=1.2kT$, with the slab started in the middle of the range (2), nothing separates.

If B is almost immobile, the interior composition may take long to become stationary. The rate does not have to wait. Charge neutrality makes $z_Aj_A+z_Bj_B$ uniform, hence $j_A$ nearly uniform, and for constant $L_A$ its value depends only on the potentials at the faces. With $D_B/D_A=10^{-5}$ and the same potentials, the slab gives 5.99 to 6.00 while its interior is still unrelaxed, rising as the boundary layers at the faces widen from 0.5% to 10% of the thickness; the limiting value is $2(4-1)=6$.

**A silicate layer at 1500 K**

Consider a 100 µm layer with $a=1$, $b=2$, $m=2$, between 150 and 0.15 Torr of oxygen. The parameters are rough values in the regime of cobalt orthosilicate, $\mathrm{Co_2SiO_4}$, where cobalt moves much faster than silicon: $\Delta G=-0.15$ eV, $D_A=10^{-10}$ cm²/s and $D_B/D_A=10^{-5}$.

First, the author's premise. Relative to the metal, silicon and oxygen at 1 atm, take $g_{AO}=-1.35$ eV. Reduction to metal, silica and oxygen begins at $\mu_O=g_{AO}+\Delta G/2=-1.425$ eV, or $2.0\times10^{-7}$ Torr. Oxidation to $\mathrm{Co_3O_4}$ and silica, with rough data for $3\mathrm{CoO}+\tfrac12\mathrm O_2\rightarrow\mathrm{Co_3O_4}$ (enthalpy $-2.0$ eV, equilibrium at 1240 K under 1 atm), needs a formal pressure of $1.6\times10^7$ Torr; shifts of 0.1 eV and 40 K in these data change it by up to a factor of five. Among the phases considered (the elements, CoO, $\mathrm{Co_3O_4}$, silica and the silicate; no silicides), the compound is stable at both faces by a wide margin. An equilibrium calculation with these phases, at nine oxygen potentials from one face to the other, also confirms that CoO and silica set the limits (2).

Now the missing variable. With $kT=0.1293$ eV,

$$\Delta\mu_O=\tfrac12(0.1293)\ln 1000=0.446\ \text{eV},\qquad
W=0.15/2=0.075\ \text{eV}.$$

Here $\gamma$ is practically 1, so a stationary layer would need an AO potential difference of 0.446 eV, about six times what the compound can hold. The critical pressure ratio is $\exp(0.150/0.1293)\approx3.2$, against an actual ratio of 1000. With the high side held at 150 Torr, the low side would have to stay above about 47 Torr. Changing $\Delta G$ to $-0.10$ or $-0.20$ eV moves the critical ratio to 2.2 or 4.7, which leaves the verdict unchanged.

Since $10^{-10}$ cm²/s is $0.01$ µm²/s, the decomposition constant and lifetime are

$$k_d=0.01\,\frac{0.4464-0.0750}{0.1293}=0.0287\ \text{µm}^2/\text{s},$$

$$t=\frac{100^2}{2(0.0287)}=1.74\times10^5\ \text{s}\approx48\ \text{h}.$$

**How far the lifetime can be trusted**

The estimate uses one diffusivity. If $D_A$ has the stated value at the high-pressure face and varies as $p^{1/6}$, its average over a straight path in $\mu_O$ is 0.594 of that value, and the lifetime becomes about 81 h. The actual path of the two potentials through the layer depends on its initial composition and on how far the interior has relaxed. As long as $\mu_{AO}$ stays within the range (2) throughout the layer and $D_A$ depends on $\mu_O$ alone, this can move the estimate to anywhere between roughly 75 and 91 h. If the $p^{1/6}$ law comes from doubly charged cation vacancies compensated by holes, $D_A$ depends on $\mu_O-\mu_{AO}$ instead; the flux is then the same for every path and the lifetime is about 75 h. If $D_B$ varies differently with oxygen pressure, the relaxing interior may leave that range, and an oxide could then separate inside the layer, which the estimate does not cover. A tenfold smaller diffusivity along a slow crystal axis gives about 480 h. At 1300 K, an assumed activation energy of 2.5 eV lowers $D_A$ by a factor of about 20.

Two transport corrections are small here. The growing CoO layer adds its resistance to that of the silicate; for a CoO diffusivity of $3\times10^{-9}$ cm²/s this lengthens the lifetime by 0.9%. Finite electronic conduction adds a force that opposes the cations. If $h$ is the gradient of the electron potential and $L_e$ the electronic coefficient, zero current requires $z_Aj_A+L_eh=0$, while $j_A=-L_A(\nabla\mu_A-z_Ah)$. Eliminating $h$,

$$j_A=-\frac{L_A\nabla\mu_A}{1+z_A^2L_A/L_e}.$$

The relative loss is the cation share of the conductivity. For $1.34\times10^{-5}$ S/cm from cations and a rough $10^{-3}$ S/cm from electrons, it is 1.3%.

Nucleation is not modelled. A CoO particle of 10 nm radius with a surface energy of 1 J/m² has its potential raised by 0.024 eV. That is small beside the excess of $0.446-0.075=0.371$ eV, so a particle of this size can grow. Forming it is a separate question. For surface energy $\sigma$ and volume $v$ per CoO unit, the classical barrier for a spherical nucleus is $16\pi\sigma^3v^2/(3\Delta\mu^2)$. With $\sigma=1$ J/m² and the whole excess as $\Delta\mu$, it is about 11 eV, or $85kT$; halving $\sigma$ lowers it to about $11kT$. With constant transport coefficients and a composition linear in $\mu_{AO}$, the whole excess is available to CoO only if silica already holds the other face at its limit. Before that, a layer started in the middle of the range (2) offers half of it, 0.186 eV, and the barrier is four times higher. The lifetime therefore assumes easy nucleation, for instance at surfaces or grain boundaries. Without it, decomposition could be delayed even far above the threshold.

The number also depends strongly on an open path for oxygen at the low-pressure side, where

$$\mathrm{Co_2SiO_4}\rightarrow\mathrm{SiO_2}+2\mathrm{Co}^{2+}+4e^-+\mathrm{O_2}.$$

The initial rate requires the release of $3.9\times10^{14}$ oxygen molecules per cm² and second. A dense silica film only 1 µm thick, with a rough permeability of $10^9$ molecules/(cm s atm), passes at most $6.2\times10^{11}$, some 630 times less. Oxygen trapped beneath it raises the local pressure towards 47 Torr, where the driving force vanishes. If the silica instead keeps the volume of the silicate it replaces, 39% of that volume is void, which makes an open residue possible but does not guarantee one. The 48 h therefore belong to an open, porous residue; a dense one could nearly stop the reaction.

**Recommendation**

The conclusion should be withdrawn as a general statement. Stability at both oxygen pressures excludes reduction or oxidation of the compound by either gas as long as its cation ratio stays fixed. It does not exclude separation of the component oxides by unequal cation transport. To claim survival as a stationary single phase under the assumptions above, the author must also show that $|\gamma|\Delta\mu_O\le W$ or, if the diffusivity ratio varies, that the whole profile of $\mu_{AO}$ fits within the range (2). A claim based on a sealing product film needs a separate estimate of oxygen transport through that film.

## Table of computed values

```
Slab simulation: zA zB m DB/DA, gamma simulated, formula
  2 4 2 0.1: 0.6667, 0.6667
  2 4 2 0.5: 0.0000, 0.0000
  2 4 2 1.0: -0.3333, -0.3333
  2 3 0.5 0.2: 0.6364, 0.6364
  2 4 1 0.1: 0.7273, 0.7273
Varying DA: AO difference 1.805 kT, integral 1.805 kT
Below threshold: largest |AO potential| 0.400 kT (limit 0.5)
Above threshold, DB/DA=0.1: AO rate at high face 4.000, law 4.000 (reduced)
Above threshold, DB/DA=1.0: AO rate at high face -2.000, law -2.000 (reduced)
Frozen interior, DB/DA=1e-5: AO rate 5.999 (reduced)
Temperature 1500 K, kT 0.1293 eV
Oxygen pressures 150 and 0.15 Torr
Inputs: AO, BO2 energies -1.35, -6.7 eV; compound -0.15 eV
A3O4 inputs: enthalpy -2.0 eV per O, 1240 K at 1 atm
Compound stable from 2.0e-07 to 1.6e+07 Torr
Oxygen potential difference 0.4464 eV
Allowed AO potential difference W 0.0750 eV
DA 1e-10 cm2/s, DB/DA 1e-05, gamma 0.99996
AO difference demanded 0.4464 eV
Critical pressure ratio 3.19, actual 1000
Critical low-side pressure 47.0 Torr
Thickness 100 um, k 0.0287 um2/s
Lifetime 1.740e+05 s = 48.3 h
Critical ratio for formation energy -0.10 eV: 2.17
Critical ratio for formation energy -0.20 eV: 4.70
DA as p^(1/6): mean factor 0.594, lifetime 81.4 h
DA ten times smaller along slow axis: 483 h
DA slower at 1300 K by 19.6 (activation 2.5 eV)
Volumes compound, AO, BO2: 74.0, 19.3, 45.0 A^3
AO layer: D 3e-09 cm2/s, lifetime +0.91 %
Conductivity: cations 1.34e-05, electrons 1e-03 S/cm
Flux lost to finite electron conduction 1.32 %
Capillary shift, 1 J/m2 and 10 nm radius: 0.0241 eV
O2 to be released at start 3.88e+14 /(cm2 s)
Silica permeability 1e+09 O2/(cm s atm)
Dense 1 um silica passes at most 6.16e+11 /(cm2 s)
Needed over passed 630
Void fraction if silica keeps the old volume 0.39
```
